# Why stronger electron-phonon coupling gives diminishing returns in hot-electron cooling: a numerical check

```python
# Result under test: hot electrons lose energy to LO phonons at the rate
#   P = (1/n) sum_q hw (Ne - NL) / (tau + 1/(lam*G_q))   per electron,
# so stronger coupling lam cannot remove the delay tau (LO phonon lifetime).
# G_q: net damping rate of mode q by electrons at lam = 1; n: electron density
# Ne, NL: Bose occupations at electron and lattice temperature; hw: LO energy
# Fermi-Dirac electrons, parabolic band, unscreened Froehlich coupling.
# SI units inside, except where a name or a comment says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

e, hbar, kB, eps0 = sc.e, sc.hbar, sc.k, sc.epsilon_0
# rough typical inputs for an n-type GaN channel
mass_ratio, hw_meV, eps_inf, eps_static = 0.2, 92.0, 5.3, 8.9
n_cm3, tau_ps, T_lat = 1e18, 1.0, 300.0
field_kVcm, drift_cms = 40.0, 1e7
gap_eV, breakdown_MVcm, atoms_cm3 = 3.4, 3.0, 8.9e22

m = mass_ratio * sc.m_e
hw = hw_meV * 1e-3 * e
omega = hw / hbar
n = n_cm3 * 1e6
tau = tau_ps * 1e-12
drift = drift_cms * 1e-2
kappa = 1 / eps_inf - 1 / eps_static
q0 = np.sqrt(2 * m * omega / hbar)
to_eVps = 1e-12 / e
drive = e * field_kVcm * 1e5 * drift          # W per electron


def bose(T):
    return 1 / np.expm1(hw / (kB * T))


NL = bose(T_lat)

# chemical potential and mean energy at fixed density
gy, gw = np.polynomial.legendre.leggauss(100)
y_nodes, y_weights = 3.5 * (gy + 1), 3.5 * gw   # energy = kT*y^2


def density(eta, T):
    f = 1 / (np.exp(y_nodes**2 - eta) + 1)
    pref = (2 * m * kB * T / hbar**2)**1.5 / (2 * np.pi**2)
    return pref * np.sum(y_weights * 2 * y_nodes**2 * f)


T_table = np.geomspace(150, 9000, 180)
eta_table = np.array([brentq(lambda z: density(z, T) / n - 1, -20, 15,
                             xtol=1e-13) for T in T_table])
u_table = []
for T, eta in zip(T_table, eta_table):
    f = 1 / (np.exp(y_nodes**2 - eta) + 1)
    u_table.append(kB * T * np.sum(y_weights * y_nodes**4 * f)
                   / np.sum(y_weights * y_nodes**2 * f))
eta_of = CubicSpline(T_table, eta_table)
u_of = CubicSpline(T_table, np.array(u_table) / e)      # eV
heat_of = u_of.derivative()                             # eV/K

# phonon wavevector grid and number of modes per electron at each node
gx, gwq = np.polynomial.legendre.leggauss(80)
q = 4 * q0 * (gx + 1)
modes = 4 * q0 * gwq * q**2 / (2 * np.pi**2) / n
coupling = m**2 * e**2 * omega * kappa / (2 * np.pi * eps0 * hbar**4)


def damping(T, qv=q, shifted=hw):
    """Net phonon damping rate; shifted = phonon energy seen by electrons."""
    k_par = (2 * m * shifted / hbar**2 - qv**2) / (2 * qv)
    a = eta_of(T) - (hbar * k_par)**2 / (2 * m * kB * T)
    logs = (np.log1p(np.exp(a))
            - np.log1p(np.exp(a - shifted / (kB * T))))
    return coupling / qv**3 * kB * T * logs


def power(T, lam=1.0, life=tau, screened=False):
    """Series law, W per electron."""
    G = lam * damping(T)
    if screened:
        qs2 = e**2 * n / (eps0 * eps_inf * kB * T)
        G = G * (q**2 / (q**2 + qs2))**2
    return np.sum(modes * hw * (bose(T) - NL) * G / (1 + G * life))


cos_nodes, cos_weights = np.polynomial.legendre.leggauss(48)


def power_drifting(T, lam, v):
    """Phonon balance with a drifting electron distribution."""
    qq = q[:, None]
    seen = hw - hbar * qq * v * cos_nodes[None, :]
    D = lam * damping(T, qq, seen)
    emit = D / np.expm1(seen / (kB * T))
    assert np.min(1 + D * tau) > 0, "phonon instability"
    N = (NL + emit * tau) / (1 + D * tau)
    return np.sum(modes[:, None] * cos_weights / 2 * hw * (emit - D * N))


def driven_T(loss):
    return brentq(lambda T: (loss(T) - drive) * to_eVps, 160, 8000)


# TEST: damping rate against a k-space integral with a broadened delta
T_fix = 1000.0
for ratio in (0.7, 1.5):
    qt = ratio * q0
    kp = np.linspace(-5, 5, 5001)[:, None] * q0
    kt = np.linspace(0, 5, 401)[None, :] * q0
    E1 = hbar**2 * (kp**2 + kt**2) / (2 * m)
    E2 = hbar**2 * ((kp + qt)**2 + kt**2) / (2 * m)
    width = 2e-3 * e
    delta = (np.exp(-((E2 - E1 - hw) / width)**2 / 2)
             / (width * np.sqrt(2 * np.pi)))
    eta = float(eta_of(T_fix))
    f1 = 1 / (np.exp(E1 / (kB * T_fix) - eta) + 1)
    f2 = 1 / (np.exp(E2 / (kB * T_fix) - eta) + 1)
    total = np.sum(kt * (f1 - f2) * delta)
    total *= (kp[1, 0] - kp[0, 0]) * (kt[0, 1] - kt[0, 0])
    matrix2 = e**2 * hw * kappa / (2 * eps0 * qt**2)
    brute = 2 * np.pi / hbar * matrix2 * 2 * 2 * np.pi / (8 * np.pi**3) * total
    # tolerance: finite delta width and grid step
    assert abs(brute / damping(T_fix, qt) - 1) < 5e-3

# TEST: cold-phonon power against single-electron scattering rates
alpha = (e**2 * kappa / (4 * np.pi * eps0 * hbar)
         * np.sqrt(m / (2 * hw)))
for T in (500.0, 1000.0, 2000.0):
    x, eta = hw / (kB * T), float(eta_of(T))

    def fermi(energy):
        return 1 / (np.exp(energy * x - eta) + 1)

    top = 45 / x
    out = quad(lambda z: fermi(z) * (1 - fermi(z - 1))
               * np.arcsinh(np.sqrt(z - 1)), 1, top + 1, limit=200)[0]
    back = quad(lambda z: fermi(z) * (1 - fermi(z + 1))
                * np.arcsinh(np.sqrt(z)), 0, top, limit=200)[0]
    states = (2 * m * hw / hbar**2)**1.5 / (2 * np.pi**2)
    P_el = (states / n * hw * 2 * alpha * omega
            * ((NL + 1) * out - NL * back))
    assert abs(P_el / power(T, 1.0, 0.0) - 1) < 1e-4


# TEST: steady series law against time integration of all rate equations
def rate_equations(t, state, lam, p_in):
    """Time in ps, p_in in eV/ps; state = occupations, then T_e."""
    N, T = state[:-1], state[-1]
    flow = lam * damping(T) * 1e-12 * (bose(T) - N)
    dN = flow - (N - NL) / tau_ps
    dT = (p_in - np.sum(modes * flow) * hw / e) / heat_of(T)
    return np.append(dN, dT)


T_drive = driven_T(power)
start = np.append(np.full(q.size, NL), T_lat)
run = solve_ivp(rate_equations, (0, 60), start, method="LSODA",
                args=(1.0, drive * to_eVps), rtol=1e-8, atol=1e-10)
assert run.success
T_run = run.y[-1, -1]
assert abs(T_run / T_drive - 1) < 1e-5
assert abs(power_drifting(T_fix, 1.0, 0.0) / power(T_fix) - 1) < 1e-9


# TEST: marginal return, lifetime sensitivity and concavity
def marginal(T, lam):
    a = lam * damping(T) * tau
    a = a / (1 + a)
    return np.sum(modes * a * (1 - a)) / np.sum(modes * a)


h = 1e-3
for lam in (0.01, 1.0, 100.0):
    up, down = lam * np.exp(h), lam * np.exp(-h)
    slope = np.log(power(T_fix, up) / power(T_fix, down)) / (2 * h)
    slope_tau = np.log(power(T_fix, lam, tau * np.exp(h))
                       / power(T_fix, lam, tau * np.exp(-h))) / (2 * h)
    assert abs(slope - marginal(T_fix, lam)) < 1e-5
    assert abs(-slope_tau - (1 - marginal(T_fix, lam))) < 1e-5
    trio = [power(T_fix, lam * c) for c in (0.5, 1.0, 1.5)]
    assert trio[0] < trio[1] < trio[2]
    assert trio[2] - trio[1] < trio[1] - trio[0]


# TEST: at strong coupling the power counts the modes inside the window
def window(T, lam):
    def excess(r):
        return np.log(lam * damping(T, r * q0) * tau)
    return brentq(excess, 0.06, 0.9), brentq(excess, 1.0, 8.0)


lam_big = 1000.0
lo, hi = window(T_fix, lam_big)
count = (hi**3 - lo**3) * q0**3 / (6 * np.pi**2) / n
window_power = count * hw * (bose(T_fix) - NL) / tau
window_ratio = window_power / power(T_fix, lam_big)
# tolerance: the window edges are gradual, not sharp
assert abs(window_ratio - 1) < 0.1

# TEST: slowest cooling time near the lattice temperature
heat_el = float(heat_of(T_lat)) * e
dNdT = NL * (NL + 1) * hw / (kB * T_lat**2)
heat_modes = modes * hw * dNdT


def slow_time(lam, keep=slice(None)):
    """Slowest decay time in ps from the symmetric linear problem."""
    G = lam * damping(T_lat)[keep] * 1e-12
    C = heat_modes[keep]
    S = np.zeros((G.size + 1, G.size + 1))
    S[0, 0] = np.sum(C * G) / heat_el
    S[0, 1:] = S[1:, 0] = -G * np.sqrt(C / heat_el)
    S[1:, 1:] = np.diag(G + 1 / tau_ps)
    return 1 / np.linalg.eigvalsh(S)[0]


base = np.append(np.full(q.size, NL), T_lat)
for lam in (0.01, 1.0):
    J = np.zeros((base.size, base.size))
    for j in range(base.size):
        step = np.zeros(base.size)
        step[j] = 1e-2 if j == base.size - 1 else 1e-6
        J[:, j] = (rate_equations(0, base + step, lam, 0.0)
                   - rate_equations(0, base - step, lam, 0.0)) / (2 * step[j])
    slow_J = 1 / np.min(-np.linalg.eigvals(J).real)
    assert abs(slow_J / slow_time(lam) - 1) < 1e-3
bound = tau_ps * (1 + heat_el / np.sum(heat_modes))
slow_lams = (0.001, 0.01, 0.1, 1.0, 10.0, 100.0)
slow = [slow_time(lam) for lam in slow_lams]
assert all(a > b for a, b in zip(slow, slow[1:]))
assert min(slow) >= bound * (1 - 1e-9)
part = (q > 0.5 * q0) & (q < 2 * q0)
part_bound = tau_ps * (1 + heat_el / np.sum(heat_modes[part]))
part_slow = slow_time(1e5, part)
assert abs(part_slow / part_bound - 1) < 1e-3

# worked example
print(f"inputs: n {n_cm3:.1e} cm^-3, mass {mass_ratio} m_e, LO {hw_meV} meV")
print(f"inputs: eps_inf {eps_inf}, eps_static {eps_static}, "
      f"tau_p {tau_ps} ps, T_L {T_lat} K")
print(f"inputs: field {field_kVcm} kV/cm, drift {drift_cms:.1e} cm/s")
print(f"input power per electron {drive*to_eVps:.3f} eV/ps")
print(f"q0 {q0*1e-9:.4f} nm^-1; Froehlich constant {alpha:.3f}")
print(f"at T_e {T_fix:.0f} K: N_e {bose(T_fix):.4f}, N_L {NL:.4f}")
G_fix = damping(T_fix, q0)
print(f"  1/Gamma at q0, lambda=1: {1e12/G_fix:.4f} ps")
print("lambda | P eV/ps | cold-phonon P eV/ps | s | gain on doubling %")
for lam in (0.01, 0.1, 1.0, 10.0, 100.0, 1000.0):
    P = power(T_fix, lam)
    gain = 100 * (power(T_fix, 2 * lam) / P - 1)
    cold = power(T_fix, lam, 0.0)
    print(f"  {lam:g} | {P*to_eVps:.4f} | {cold*to_eVps:.4f} | "
          f"{marginal(T_fix, lam):.4f} | {gain:.2f}")
print(f"window at lambda=1000: q/q0 from {lo:.3f} to {hi:.3f}")
print(f"  window estimate / full power {window_ratio:.4f}")
print("driven: lambda | T_e K | T_e K with phonons held cold")
for lam in (0.25, 0.5, 1.0, 2.0, 4.0, 8.0, 16.0):
    hot = driven_T(lambda T: power(T, lam))
    cold = driven_T(lambda T: power(T, lam, 0.0))
    print(f"  {lam:g} | {hot:.1f} | {cold:.1f}")
print(f"time integration, lambda=1: T_e {T_run:.2f} K")
Gd = damping(T_drive, q0) * tau
Nd = (NL + Gd * bose(T_drive)) / (1 + Gd)
T_mode = hw / (kB * np.log1p(1 / Nd))
print(f"driven mode q0: N {Nd:.4f}, N_e {bose(T_drive):.4f}, "
      f"mode temperature {T_mode:.1f} K")
print(f"driven marginal return s at lambda=1: {marginal(T_drive, 1.0):.4f}")
for factor in (0.5, 2.0):
    T_tau = driven_T(lambda T: power(T, 1.0, factor * tau))
    print(f"tau_p {factor*tau_ps:.1f} ps, lambda=1: T_e {T_tau:.1f} K")
print("slowest small-signal cooling time near T_L: lambda | ps")
for lam, t_slow in zip(slow_lams, slow):
    print(f"  {lam:g} | {t_slow:.4f}")
print(f"lower bound, all grid modes (q < 8 q0): {bound:.4f} ps")
print(f"modes 0.5-2 q0 only, lambda=1e5: {part_slow:.4f} ps, "
      f"bound {part_bound:.4f} ps")

# sizes of neglected effects
print("neglected effects, driven example:")
for lam in (1.0, 2.0, 8.0):
    T_v = driven_T(lambda T: power_drifting(T, lam, drift))
    print(f"  with drift, lambda={lam:g}: T_e {T_v:.1f} K")
T_scr = driven_T(lambda T: power(T, 1.0, tau, True))
print(f"  with static Debye screening, lambda=1: T_e {T_scr:.1f} K")
plasmon = hbar * np.sqrt(e**2 * n / (eps0 * eps_inf * m)) / e * 1e3
print(f"  plasmon energy {plasmon:.1f} meV")
z_tail = 1.5                                  # tail electron energy / hw
t_emit = 1 / (2 * alpha * omega * (NL + 1) / np.sqrt(z_tail)
              * np.arcsinh(np.sqrt(z_tail - 1)))
v_tail = np.sqrt(2 * z_tail * hw / m)
# Coulomb energy exchange of one phonon energy, Coulomb logarithm set to 1
# crude: leaves out refill by phonon absorption and by the field, and the
# resulting T_e depends strongly on the Coulomb logarithm
t_refill = hw * 4 * np.pi * (eps0 * eps_inf)**2 * m * v_tail / (n * e**4)
lam_tail = t_emit / (t_emit + t_refill)
T_tail = driven_T(lambda T: power(T, lam_tail))
print(f"  tail at 1.5 LO energies: emission {t_emit*1e15:.1f} fs, "
      f"refill {t_refill*1e15:.1f} fs")
print(f"  coupling cut to {lam_tail:.3f} if Coulomb refill only: T_e {T_tail:.1f} K")
u_mean = float(u_of(T_drive))
mass_rise = 200 * u_mean * (1 - mass_ratio)**2 / gap_eV
print(f"  mean energy {u_mean*1e3:.1f} meV, mass rise {mass_rise:.1f} %")
heating = drive * n_cm3 / (3 * kB * atoms_cm3) * 1e-9
print(f"  lattice heating without heat removal {heating:.1f} K/ns")
print(f"  field / rough breakdown field "
      f"{field_kVcm*1e-3/breakdown_MVcm:.4f}")
print("verified")
```

Running it gives:

```
inputs: n 1.0e+18 cm^-3, mass 0.2 m_e, LO 92.0 meV
inputs: eps_inf 5.3, eps_static 8.9, tau_p 1.0 ps, T_L 300.0 K
inputs: field 40.0 kV/cm, drift 1.0e+07 cm/s
input power per electron 0.400 eV/ps
q0 0.6949 nm^-1; Froehlich constant 0.415
at T_e 1000 K: N_e 0.5240, N_L 0.0293
  1/Gamma at q0, lambda=1: 0.3921 ps
lambda | P eV/ps | cold-phonon P eV/ps | s | gain on doubling %
  0.01 | 0.0285 | 0.0297 | 0.9633 | 93.14
  0.1 | 0.2258 | 0.2967 | 0.8073 | 71.00
  1 | 1.1335 | 2.9667 | 0.6020 | 49.04
  10 | 3.7494 | 29.6670 | 0.4438 | 34.13
  100 | 9.0290 | 296.6702 | 0.3263 | 24.16
  1000 | 17.3406 | 2966.7019 | 0.2459 | 17.81
window at lambda=1000: q/q0 from 0.136 to 3.993
  window estimate / full power 0.9469
driven: lambda | T_e K | T_e K with phonons held cold
  0.25 | 910.6 | 647.5
  0.5 | 698.1 | 480.9
  1 | 589.0 | 397.2
  2 | 523.4 | 351.8
  4 | 480.1 | 327.1
  8 | 449.6 | 313.9
  16 | 427.0 | 307.1
time integration, lambda=1: T_e 588.98 K
driven mode q0: N 0.1631, N_e 0.1951, mode temperature 543.4 K
driven marginal return s at lambda=1: 0.5164
tau_p 0.5 ps, lambda=1: T_e 523.4 K
tau_p 2.0 ps, lambda=1: T_e 679.3 K
slowest small-signal cooling time near T_L: lambda | ps
  0.001 | 36.0310
  0.01 | 3.8868
  0.1 | 1.1962
  1 | 1.0618
  10 | 1.0327
  100 | 1.0210
lower bound, all grid modes (q < 8 q0): 1.0013 ps
modes 0.5-2 q0 only, lambda=1e5: 1.0780 ps, bound 1.0780 ps
neglected effects, driven example:
  with drift, lambda=1: T_e 521.7 K
  with drift, lambda=2: T_e 446.7 K
  with drift, lambda=8: T_e 351.0 K
  with static Debye screening, lambda=1: T_e 603.4 K
  plasmon energy 36.1 meV
  tail at 1.5 LO energies: emission 15.6 fs, refill 55.6 fs
  coupling cut to 0.219 if Coulomb refill only: T_e 976.1 K
  mean energy 78.3 meV, mass rise 2.9 %
  lattice heating without heat removal 17.4 K/ns
  field / rough breakdown field 0.0133
verified
```
